# Thermal conductivity tensors of cubic and hexagonal crystals: a numerical check

```python
"""
Result under test: the phonon thermal conductivity tensor kappa is a scalar
for cubic point groups and diag(k_perp, k_perp, k_par) for hexagonal ones,
provided kappa is symmetric (needed only for C6, C3h, C6h).
  kappa_ij = (1/volume) * mean over q of sum over branches c * tau * v_i * v_j
  c: heat capacity of a mode, tau: lifetime, v: group velocity,
  omega: angular frequency, q: wave vector, 1/tau = B * T * omega^2.
Lattices: central springs, one effective mass per primitive cell.
All quantities are in SI units inside the program.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

kB, hbar, amu = const.k, const.hbar, const.atomic_mass
rng = np.random.default_rng(7)
I3 = np.eye(3)

# ---------- point groups and the number of invariant tensors ----------


def rot_z(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])


def key(R):
    return tuple(np.round(R, 6).ravel() + 0.0)


def close_group(generators):
    elements = {key(I3): I3}
    frontier = [I3]
    while frontier:
        new = []
        for R in frontier:
            for g in generators:
                P = g @ R
                if key(P) not in elements:
                    elements[key(P)] = P
                    new.append(P)
        frontier = new
    return list(elements.values())


C2z, C4z, C6z = rot_z(np.pi), rot_z(np.pi / 2), rot_z(np.pi / 3)
C2x = np.diag([1.0, -1.0, -1.0])
C3d = np.array([[0, 0, 1.0], [1, 0, 0], [0, 1, 0]])
cubic = {"T": [C2z, C3d], "Th": [C2z, C3d, -I3], "O": [C4z, C3d],
         "Td": [-C4z, C3d], "Oh": [C4z, C3d, -I3]}
hexagonal = {"C6": [C6z], "C3h": [-C6z], "C6h": [C6z, -I3],
             "D6": [C6z, C2x], "C6v": [C6z, -C2x], "D3h": [-C6z, C2x],
             "D6h": [C6z, C2x, -I3]}
swap = np.zeros((9, 9))
for i in range(3):
    for j in range(3):
        swap[3 * i + j, 3 * j + i] = 1


def null_dimension(rows):
    return 9 - np.linalg.matrix_rank(np.vstack(rows), tol=1e-9)


print("Point group: order, free components (general, symmetric)")
for family, expected in ((cubic, 1), (hexagonal, 2)):
    for name, gens in family.items():
        G = close_group(gens)
        rows = [np.kron(R, R) - np.eye(9) for R in gens]
        general = null_dimension(rows)
        symmetric = null_dimension(rows + [swap - np.eye(9)])
        chi_general = np.mean([np.trace(R)**2 for R in G])
        chi_sym = np.mean([(np.trace(R)**2 + np.trace(R @ R)) / 2 for R in G])
        assert abs(general - chi_general) < 1e-9
        assert abs(symmetric - chi_sym) < 1e-9
        assert symmetric == expected
        third = name in ("C6", "C3h", "C6h")
        assert general == expected + (1 if third else 0)
        print(f"  {name}: {len(G)}, {general}, {symmetric}")

# ---------- full collision matrix instead of single lifetimes ----------


def collision_kappa(gens, reciprocal):
    """kappa = v^T Gamma^-1 v, Gamma random but invariant under the group."""
    G = close_group(gens)
    index = {key(R): n for n, R in enumerate(G)}
    stars, size = 2, len(G)
    v0 = rng.normal(size=(stars, 3))
    v = np.vstack([np.array([R @ v0[s] for R in G]) for s in range(stars)])
    n = stars * size
    X, Y = rng.normal(size=(2, n, n)) / np.sqrt(n)
    raw = 2 * np.eye(n) + X @ X.T
    if not reciprocal:
        raw = raw + 3 * (Y - Y.T)
    gamma = np.zeros((n, n))
    for h in G:
        p = np.array([index[key(h @ R)] for R in G])
        p = np.concatenate([p + s * size for s in range(stars)])
        gamma += raw[np.ix_(p, p)] / size
    k = v.T @ np.linalg.solve(gamma, v)
    return k / (np.trace(k) / 3)


k_oh = collision_kappa(cubic["Oh"], False)
k_c6h_sym = collision_kappa(hexagonal["C6h"], True)
k_c6h = collision_kappa(hexagonal["C6h"], False)
k_d6h = collision_kappa(hexagonal["D6h"], False)
assert np.allclose(k_oh, I3, atol=1e-9)
for k in (k_c6h_sym, k_d6h):
    assert np.allclose(k, np.diag([k[0, 0], k[0, 0], k[2, 2]]), atol=1e-9)
assert abs(k_c6h[0, 1] + k_c6h[1, 0]) < 1e-9 and abs(k_c6h[0, 1]) > 1e-3
print("Random collision matrix, kappa_xy/(trace/3):")
print(f"  C6h, non-symmetric matrix: {k_c6h[0, 1]:.4f}")
print(f"  C6h, symmetric matrix: {abs(k_c6h_sym[0, 1]):.1e}")

# ---------- lattice models ----------
Crystal = namedtuple("Crystal", "cell bonds springs mass volume span shift")
T = 300.0
B = 1.0e-19                      # s/K, rough strength of phonon collisions
a_cub, K_cub, m_cub = 0.543e-9, 43.0, 56.2 * amu
a_hex, c_hex, m_hex = 0.319e-9, 0.519e-9, 167.4 * amu
K_plane, K_axis, K_diag = 150.0, 5.0, 14.0

# one bond of each +/- pair, in units of the cell vectors
fcc_bonds = np.array([[1, 1, 0], [1, -1, 0], [1, 0, 1], [1, 0, -1],
                      [0, 1, 1], [0, 1, -1]]) / 2


def make_cubic(xy_factor=1.0):
    springs = K_cub * np.array([xy_factor, xy_factor, 1, 1, 1, 1])
    return Crystal(a_cub * I3, fcc_bonds, springs, m_cub, a_cub**3 / 4,
                   2.0, np.array([0.5, 0.5, 0.5]))


def make_hexagonal(diag_factor=1.0):
    cell = np.array([[a_hex, 0, 0],
                     [-a_hex / 2, np.sqrt(3) / 2 * a_hex, 0], [0, 0, c_hex]])
    flat = [[1, 0, 0], [0, 1, 0], [1, 1, 0]]
    slanted = [[p[0], p[1], z] for p in flat for z in (1, -1)]
    bonds = np.array(flat + [[0, 0, 1]] + slanted, dtype=float)
    springs = np.array([K_plane] * 3 + [K_axis] + [K_diag * diag_factor] * 6)
    return Crystal(cell, bonds, springs, m_hex, abs(np.linalg.det(cell)),
                   1.0, np.array([0.0, 0.0, 0.5]))


def modes(cr, frac):
    """Frequencies and velocity matrices at fractional wave vectors."""
    r = cr.bonds @ cr.cell
    e = r / np.linalg.norm(r, axis=1)[:, None]
    proj = np.einsum("ba,bc->bac", e, e)
    phase = 2 * np.pi * frac @ cr.bonds.T
    stiff = 2 * cr.springs / cr.mass
    nb = len(r)
    D = ((1 - np.cos(phase)) * stiff) @ proj.reshape(nb, 9)
    rp = np.einsum("bi,bac->biac", r, proj).reshape(nb, 27)
    slope = ((np.sin(phase) * stiff) @ rp).reshape(-1, 3, 3, 3)
    w2, vec = np.linalg.eigh(D.reshape(-1, 3, 3))
    assert w2.min() > 0, "unstable lattice"
    omega = np.sqrt(w2)
    left = np.swapaxes(vec, 1, 2)[:, None]
    vel = left @ slope @ vec[:, None] / (2 * omega[:, None, :, None])
    return omega, vel


def mesh(cr, N):
    n = np.arange(N)
    grid = np.stack(np.meshgrid(n, n, n, indexing="ij"), -1).reshape(-1, 3)
    return cr.span * (grid + cr.shift) / N


def heat_capacity(omega):
    x = hbar * omega / (2 * kB * T)
    return kB * (x / np.sinh(x))**2


def tensor(cr, omega, vel, iso=0.0):
    """Degenerate branches enter as a block, free of the choice of basis."""
    tau = 1 / (B * T * omega**2 + iso * omega**4)
    same = np.abs(omega[:, :, None] - omega[:, None, :]) \
        < 1e-6 * omega[:, :, None]
    weight = (heat_capacity(omega) * tau)[:, :, None] * same
    g = vel * np.sqrt(weight)[:, None]
    g = g.transpose(1, 0, 2, 3).reshape(3, -1)
    return g @ g.T / (len(omega) * cr.volume)


def conductivity(cr, N, iso=0.0):
    return tensor(cr, *modes(cr, mesh(cr, N)), iso)


# ---------- covariance of velocities and the star average ----------


def freq(cr, q):
    return modes(cr, np.atleast_2d(q) @ cr.cell.T / (2 * np.pi))[0][0]


def fd_velocity(cr, q, branch, h=1e5):
    return np.array([(freq(cr, q + h * u)[branch] - freq(cr, q - h * u)[branch])
                     / (2 * h) for u in I3])


cub, hexa = make_cubic(), make_hexagonal()
q_test = np.array([2.0, 3.5, 5.0]) * 1e9
print("One mode, q = (2.0, 3.5, 5.0) 1/nm, lowest branch:")
for label, cr, gens in (("cubic", cub, cubic["T"]),
                        ("hexagonal", hexa, hexagonal["C6"])):
    _, vm = modes(cr, q_test[None] @ cr.cell.T / (2 * np.pi))
    G = close_group(gens)
    for b in range(3):
        v = fd_velocity(cr, q_test, b)
        assert np.allclose(v, vm[0, :, b, b], atol=1e-5 * np.linalg.norm(v))
        star = []
        for R in G:
            assert np.isclose(freq(cr, R @ q_test)[b], freq(cr, q_test)[b],
                              rtol=1e-10)
            vr = fd_velocity(cr, R @ q_test, b)
            assert np.allclose(vr, R @ v, atol=1e-5 * np.linalg.norm(v))
            star.append(np.outer(vr, vr))
        avg = np.mean(star, axis=0)
        if label == "cubic":
            target = v @ v / 3 * I3
        else:
            p = (v[0]**2 + v[1]**2) / 2
            target = np.diag([p, p, v[2]**2])
        assert np.allclose(avg, target, atol=1e-4 * (v @ v))
        if b == 0:
            t = v / 1e3
            d = np.diag(avg) / 1e6
            print(f"  {label} v: {t[0]:.3f}, {t[1]:.3f}, {t[2]:.3f} km/s")
            print(f"  {label} star average of v_i^2: "
                  f"{d[0]:.3f}, {d[1]:.3f}, {d[2]:.3f} km2/s2")

# ---------- inputs and direction dependence of the spectra ----------
print(f"T = {T:.0f} K, B = {B:.1e} s/K")
print(f"Cubic: a = {a_cub*1e9:.3f} nm, K = {K_cub:.0f} N/m, "
      f"mass = {m_cub/amu:.1f} u")
print(f"Hexagonal: a = {a_hex*1e9:.3f} nm, c = {c_hex*1e9:.3f} nm, "
      f"mass = {m_hex/amu:.1f} u")
print(f"  springs in plane, along c, slanted: "
      f"{K_plane:.0f}, {K_axis:.0f}, {K_diag:.0f} N/m")


def sound(cr, direction):
    u = np.array(direction, float)
    u /= np.linalg.norm(u)
    return freq(cr, 1e7 * u)[2] / 1e7


s100, s111 = sound(cub, [1, 0, 0]), sound(cub, [1, 1, 1])
sa, sc = sound(hexa, [1, 0, 0]), sound(hexa, [0, 0, 1])
assert abs(s111 / s100 - 1) > 0.01
print(f"Cubic fastest sound [100], [111]: {s100/1e3:.2f}, {s111/1e3:.2f} km/s")
print(f"Hexagonal fastest sound in plane, along c: "
      f"{sa/1e3:.2f}, {sc/1e3:.2f} km/s")
f0 = freq(hexa, np.array([1e10, 0, 0]))[2] / (2 * np.pi)
f30 = freq(hexa, np.array([0, 1e10, 0]))[2] / (2 * np.pi)
assert abs(f30 / f0 - 1) > 0.01
print(f"Hexagonal top branch, q = 10 1/nm along x, y: "
      f"{f0/1e12:.2f}, {f30/1e12:.2f} THz")

# ---------- conductivity tensors ----------
om48, ve48 = modes(cub, mesh(cub, 48))
results = {}
for label, cr in (("cubic", cub), ("hexagonal", hexa)):
    k = {N: conductivity(cr, N) for N in (16, 24, 32)}
    k[48] = tensor(cr, om48, ve48) if cr is cub else conductivity(cr, 48)
    # soft modes make the mesh error fall as 1/N; extrapolation removes most of it
    best = 2 * k[48] - k[24]
    check = 2 * k[32] - k[16]
    scale = np.trace(best) / 3
    assert np.max(np.abs(best - check)) < 0.01 * scale
    off = np.max(np.abs(k[48] - np.diag(np.diag(k[48]))))
    assert off < 1e-6 * scale
    assert abs(k[48][0, 0] - k[48][1, 1]) < 1e-6 * scale
    if label == "cubic":
        assert abs(k[48][0, 0] - k[48][2, 2]) < 1e-6 * scale
    results[label] = best
    d, raw = np.diag(best), np.diag(k[48])
    print(f"{label} kappa xx, yy, zz: {d[0]:.1f}, {d[1]:.1f}, {d[2]:.1f} W/(m K)")
    print(f"  before extrapolation (48^3 mesh): "
          f"{raw[0]:.1f}, {raw[1]:.1f}, {raw[2]:.1f} W/(m K)")
    print(f"  largest off-diagonal/mean: {off/scale:.0e}")

kh = results["hexagonal"]
k_perp, k_par = kh[0, 0], kh[2, 2]
ratio = k_perp / k_par
k2 = conductivity(make_hexagonal(0.5), 24)
k1 = conductivity(hexa, 24)
ratio1, ratio2 = k1[0, 0] / k1[2, 2], k2[0, 0] / k2[2, 2]
assert abs(ratio - 1) > 0.01 and abs(ratio2 / ratio1 - 1) > 0.01
print(f"Hexagonal k_perp/k_par: {ratio:.3f}")
print(f"  24^3 mesh, slanted springs x1, x0.5: {ratio1:.3f}, {ratio2:.3f}")

# ---------- flux for a tilted gradient ----------
grad = 1e6                       # K/m, equal to 1 K/um
n45 = np.array([1, 0, 1]) / np.sqrt(2)
t45 = np.array([1, 0, -1]) / np.sqrt(2)
J = kh @ n45 * grad              # -grad T points along n45
angle45 = np.degrees(np.arctan2(abs(J @ t45), J @ n45))
theta = np.linspace(0, np.pi / 2, 20001)
dirs = np.stack([np.sin(theta), 0 * theta, np.cos(theta)], 1)
flux = dirs @ kh
cosine = np.sum(flux * dirs, 1) / np.linalg.norm(flux, axis=1)
scan = np.degrees(np.arccos(np.clip(cosine, -1, 1)).max())
formula = np.degrees(np.arcsin(abs(k_perp - k_par) / (k_perp + k_par)))
assert abs(scan - formula) < 1e-3
along = np.sum(flux * dirs, 1)
law = k_perp * np.sin(theta)**2 + k_par * np.cos(theta)**2
assert np.allclose(along, law, rtol=1e-5)
print(f"Gradient {grad*1e-6:.0f} K/um at 45 deg to c:")
print(f"  flux along -grad T: {J @ n45*1e-6:.1f} W/mm2")
print(f"  flux across, toward (1,0,-1): {J @ t45*1e-6:.1f} W/mm2")
print(f"  deflection: {angle45:.2f} deg; largest at any tilt: {formula:.2f} deg")

# ---------- sizes of neglected effects ----------
v_diag = np.einsum("qiss->qsi", ve48).reshape(-1, 3)
w = om48.ravel()
tau = 1 / (B * T * w**2)
c_tau = heat_capacity(w) * tau
path = np.linalg.norm(v_diag, axis=1) * tau
share = c_tau * np.sum(v_diag**2, axis=1)
order = np.argsort(path)
cum = np.cumsum(share[order]) / share.sum()
median_path = path[order][np.searchsorted(cum, 0.5)]
print(f"Cubic, unconverged mesh value: half of kappa from mean free paths below "
      f"{median_path*1e9:.0f} nm")
print(f"  temperature change over that path: {grad*median_path:.2f} K")


def wall_factor(l, L):
    """Mean of 1 - exp(-z/l) over a film of thickness L with diffuse walls."""
    return 1 - l / L * (1 - np.exp(-L / l))


numeric = quad(lambda z: 1 - np.exp(-z / 1.5), 0, 1)[0]
assert abs(numeric - wall_factor(1.5, 1.0)) < 1e-10


def film(L):
    """Film normal [110]; in-plane conduction along [001] and [1-10],
    relative to bulk, averaged over equivalent film orientations.
    Mesh points with v.n = 0 escape wall scattering and carry too much
    weight on a regular mesh, so the fractions come out too high, by up
    to about a fifth in the thinner film."""
    k001 = k110 = 0.0
    for axis in range(3):
        p, s = I3[(axis + 1) % 3], I3[(axis + 2) % 3]
        for sign in (1, -1):
            normal = (p + sign * s) / np.sqrt(2)
            inplane = (p - sign * s) / np.sqrt(2)
            l = np.maximum(np.abs(v_diag @ normal) * tau, 1e-18)
            wt = c_tau * wall_factor(l, L)
            k001 += np.sum(wt * v_diag[:, axis]**2) / 6
            k110 += np.sum(wt * (v_diag @ inplane)**2) / 6
    bulk = share.sum() / 3
    return k001 / bulk, k110 / bulk


for L in (100e-9, 1000e-9):
    r001, r110 = film(L)
    if L < 2e-7:
        assert abs(r001 / r110 - 1) > 0.005
    print(f"(110) film {L*1e9:.0f} nm, kappa/bulk (mesh value, too high) along [001], [1-10]: "
          f"{r001:.3f}, {r110:.3f}")

soft = conductivity(make_cubic(0.9), 24)
assert abs(soft[0, 0] / soft[1, 1] - 1) < 1e-6
assert abs(soft[0, 0] / soft[2, 2] - 1) > 0.01
print(f"Cubic, coarse mesh, xy-plane bonds 10% softer: kappa_xx/kappa_zz = "
      f"{soft[0, 0]/soft[2, 2]:.3f}")

iso = 1e-45                      # s^3, rough isotope scattering strength
k_iso = tensor(cub, om48, ve48, iso)
k_no = tensor(cub, om48, ve48)
assert np.allclose(k_iso, k_iso[0, 0] * I3, atol=1e-6 * k_iso[0, 0])
print(f"Cubic, unextrapolated mesh, isotope term {iso:.0e} s3: kappa changes by "
      f"{100*(k_iso[0, 0]/k_no[0, 0]-1):.1f} %")
v_opt, tau_opt = 1e3, 3e-12      # rough optical-branch values
for label, cr, branches in (("cubic", cub, 3), ("hexagonal", hexa, 9)):
    k_opt = branches * kB / cr.volume * v_opt**2 * tau_opt / 3
    print(f"{label}: {branches} optical branches (1 km/s, 3 ps, classical heat capacity) add about "
          f"{k_opt:.1f} W/(m K)")

print("success")
```

Printed output:

```
Point group: order, free components (general, symmetric)
  T: 12, 1, 1
  Th: 24, 1, 1
  O: 24, 1, 1
  Td: 24, 1, 1
  Oh: 48, 1, 1
  C6: 6, 3, 2
  C3h: 6, 3, 2
  C6h: 12, 3, 2
  D6: 12, 2, 2
  C6v: 12, 2, 2
  D3h: 12, 2, 2
  D6h: 24, 2, 2
Random collision matrix, kappa_xy/(trace/3):
  C6h, non-symmetric matrix: -0.1253
  C6h, symmetric matrix: 1.4e-17
One mode, q = (2.0, 3.5, 5.0) 1/nm, lowest branch:
  cubic v: 1.084, 0.144, 3.547 km/s
  cubic star average of v_i^2: 4.593, 4.593, 4.593 km2/s2
  hexagonal v: 1.716, 2.983, 0.416 km/s
  hexagonal star average of v_i^2: 5.920, 5.920, 0.173 km2/s2
T = 300 K, B = 1.0e-19 s/K
Cubic: a = 0.543 nm, K = 43 N/m, mass = 56.2 u
Hexagonal: a = 0.319 nm, c = 0.519 nm, mass = 167.4 u
  springs in plane, along c, slanted: 150, 5, 14 N/m
Cubic fastest sound [100], [111]: 8.24, 9.52 km/s
Hexagonal fastest sound in plane, along c: 8.06, 8.00 km/s
Hexagonal top branch, q = 10 1/nm along x, y: 8.49, 9.12 THz
cubic kappa xx, yy, zz: 186.8, 186.8, 186.8 W/(m K)
  before extrapolation (48^3 mesh): 181.5, 181.5, 181.5 W/(m K)
  largest off-diagonal/mean: 2e-16
hexagonal kappa xx, yy, zz: 201.5, 201.5, 136.5 W/(m K)
  before extrapolation (48^3 mesh): 191.6, 191.6, 163.8 W/(m K)
  largest off-diagonal/mean: 8e-17
Hexagonal k_perp/k_par: 1.476
  24^3 mesh, slanted springs x1, x0.5: 0.951, 1.110
Gradient 1 K/um at 45 deg to c:
  flux along -grad T: 169.0 W/mm2
  flux across, toward (1,0,-1): 32.5 W/mm2
  deflection: 10.89 deg; largest at any tilt: 11.09 deg
Cubic, unconverged mesh value: half of kappa from mean free paths below 361 nm
  temperature change over that path: 0.36 K
(110) film 100 nm, kappa/bulk (mesh value, too high) along [001], [1-10]: 0.492, 0.434
(110) film 1000 nm, kappa/bulk (mesh value, too high) along [001], [1-10]: 0.795, 0.755
Cubic, coarse mesh, xy-plane bonds 10% softer: kappa_xx/kappa_zz = 0.916
Cubic, unextrapolated mesh, isotope term 1e-45 s3: kappa changes by -2.3 %
cubic: 3 optical branches (1 km/s, 3 ps, classical heat capacity) add about 1.0 W/(m K)
hexagonal: 9 optical branches (1 km/s, 3 ps, classical heat capacity) add about 2.7 W/(m K)
success
```
